# Broken-Symmetry Hartree-Fock Instability of the Half-Filled Hubbard Dimer, part 1

(Sections cited here and not found follow in the second part.)

## The lowest determinant

Q: You want to treat two electrons on two sites by Hartree-Fock theory. That problem can be solved exactly on one page. Why approximate it, and what precisely is the model?

A: The approximation is the object of study. An oxide with two nearby defects may be treated with a single Slater determinant when the full many-electron problem is too large. The dimer is a small case in which we can follow what a single determinant does and then compare it with the exact answer.

Each site $i=1,2$ carries one orbital. The operator $c^\dagger_{i\sigma}$ puts an electron of spin $\sigma$ there, and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$ counts it. The Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow},$$

with $t>0$ and $U>0$. The zero of energy is one electron on an isolated site. Half filling means two electrons in all. Hartree-Fock theory here means minimising $\langle H\rangle$ over normalised two-electron Slater determinants.

Q: Factors of two hide easily in such definitions. What does $t$ mean in terms of something I could measure on the model?

A: Put one electron in the dimer. Its Hamiltonian is a $2\times2$ matrix with zeros on the diagonal and $-t$ off it. The eigenvalues are $-t$ for the bonding orbital, with equal amplitudes on both sites, and $+t$ for the antibonding one. So $2t$ is the bonding-antibonding splitting. Any threshold we find can be restated in terms of that splitting, whatever letter someone else uses for the hopping.

Q: Then the obvious determinant has both electrons in the bonding orbital. What is wrong with it?

A: Nothing at small $U$. Each electron contributes $-t$. Each is found on a given site with probability $1/2$, independently of the other, so both are on site 1 with probability $1/4$, and likewise on site 2. The energy is

$$E_{\rm sym}=-2t+U\left(\tfrac14+\tfrac14\right)=-2t+\tfrac U2 .$$

The second term is the trouble. It grows without limit as $U$ grows, although the electrons could avoid it by staying on different sites.

Q: If they sit on different sites, there is no hopping energy and no repulsion, so the energy is zero. That beats $E_{\rm sym}$ once $U>4t$. Is four the answer?

A: It would be if those two states were the only candidates. A determinant can also localise its electrons partially, so we need the energy of the states in between. Let the up electron and the down electron have different real orbitals,

$$\phi_\uparrow=(\cos a,\ \sin a),\qquad \phi_\downarrow=(\cos b,\ \sin b),$$

where the entries are the amplitudes on sites 1 and 2. The symmetric state is $a=b=\pi/4$. Your separated state is $a=0$, $b=\pi/2$.

The hopping energy of the up electron is $-t$ times twice the product of its amplitudes:

$$-2t\cos a\sin a=-t\sin2a .$$

The down electron gives $-t\sin 2b$. For the repulsion, the two electrons have different spin and the state is a product of one up and one down orbital. The probability of finding both on one site is therefore the product of the separate probabilities:

$$\sum_i\langle n_{i\uparrow}n_{i\downarrow}\rangle=\cos^2a\cos^2b+\sin^2a\sin^2b .$$

Insert $\cos^2a=\tfrac12(1+\cos2a)$ and $\sin^2a=\tfrac12(1-\cos2a)$, and the same for $b$:

$$\tfrac14\left[(1+\cos2a)(1+\cos2b)+(1-\cos2a)(1-\cos2b)\right]=\tfrac12\left(1+\cos2a\cos2b\right).$$

The terms linear in a cosine cancel between the two products. Thus

$$E(a,b)=-t(\sin2a+\sin2b)+\frac U2\left(1+\cos2a\cos2b\right).$$

Q: Two coupled angles do not show me any threshold. Can you separate what the charge does from what the spin does?

A: Yes, with the sum and difference of the angles. Define

$$p=\sin(a+b),\qquad q=\cos(a-b).$$

The second has a direct meaning: $\cos a\cos b+\sin a\sin b=\cos(a-b)$, so $q$ is the overlap of the two spatial orbitals. The sum formula for sines gives

$$\sin2a+\sin2b=2\sin(a+b)\cos(a-b)=2pq .$$

The product formula for cosines gives

$$\cos2a\cos2b=\tfrac12\left[\cos2(a+b)+\cos2(a-b)\right]=\tfrac12\left[(1-2p^2)+(2q^2-1)\right]=q^2-p^2 .$$

Therefore

$$E=-2tpq+\frac U2\left(1-p^2+q^2\right).$$

The symmetric state is $p=q=1$, and the formula returns $-2t+U/2$ there, as it must.

The charge on site 1, measured from one electron, is

$$\delta=\cos^2a+\cos^2b-1=\tfrac12(\cos2a+\cos2b)=\cos(a+b)\cos(a-b).$$

At $p=1$ we have $\cos(a+b)=0$ and hence $\delta=0$. Moving $a-b$ at fixed $a+b=\pi/2$ therefore leaves one electron on each site and changes only the spin distribution. Moving $a+b$ at $a=b$ shifts charge and keeps both electrons in the same orbital.

Q: Show me the energy for small movements of both kinds.

A: Write $a+b=\pi/2+\sigma$ and $a-b=\theta$. Then $p=\cos\sigma$, $q=\cos\theta$ and $1-p^2=\sin^2\sigma$, so

$$E=-2t\cos\sigma\cos\theta+\frac U2\left(\sin^2\sigma+\cos^2\theta\right).$$

To second order, $\cos\sigma\cos\theta\simeq1-\sigma^2/2-\theta^2/2$, $\sin^2\sigma\simeq\sigma^2$ and $\cos^2\theta\simeq1-\theta^2$. Collecting terms,

$$E\simeq-2t+\frac U2+\left(t+\frac U2\right)\sigma^2+\left(t-\frac U2\right)\theta^2 .$$

There is no product term $\sigma\theta$, because $E$ is even in each variable separately. The second derivatives are $2t+U$ for the charge movement and $2t-U$ for the spin movement. Repulsion stiffens the first and softens the second. The spin stiffness passes through zero at

$$U=2t .$$

Beyond this value the symmetric determinant is no longer a minimum. In words, the repulsion must exceed twice the hopping, which is the bonding-antibonding splitting.

Q: Why is there a threshold at all? The electrons gain by avoiding each other for any $U>0$.

A: Because a determinant has to pay for the avoidance in the same order in which it gains. Pulling the orbitals apart by $\theta$ costs hopping energy $2t(1-\cos\theta)\simeq t\theta^2$. It saves repulsion $\tfrac U2(1-\cos^2\theta)\simeq\tfrac U2\theta^2$. Both are quadratic, so their ratio decides, and a small $U$ loses. Had the gain been linear in $\theta$, an arbitrarily small $U$ would have sufficed.

Q: A positive curvature proves only that the symmetric state is a local minimum. A distant state could become lower before $U$ reaches $2t$. My fully separated state was an example of a distant competitor.

A: The objection is fair, and the form in $p$ and $q$ lets us find the global minimum. The angles $a+b$ and $a-b$ are independent, so $p$ and $q$ each range over $[-1,1]$ independently.

First, we may take $q\ge0$. Replacing $b$ by $b+\pi$ reverses the sign of the down orbital, which does not change the physical state, and it turns $(p,q)$ into $(-p,-q)$.

Second, with $q\ge0$, a negative $p$ is never better than $|p|$. The terms in $p^2$ agree, and the hopping term is lower or equal for $|p|$. For $p\ge0$,

$$\frac{\partial E}{\partial p}=-2tq-Up\le0,$$

and the derivative is strictly negative for $p>0$. The minimum is therefore at the end of the range, $p=1$.

Third, put $p=1$ and complete the square:

$$E=-2tq+\frac U2q^2=\frac U2\left(q-\frac{2t}{U}\right)^2-\frac{2t^2}{U},\qquad 0\le q\le1 .$$

To check the constant, expanding the square produces $\tfrac U2\cdot4t^2/U^2=2t^2/U$, which the last term removes. This is a parabola with its bottom at $q=2t/U$. If $U\le2t$, the bottom lies at or beyond the end $q=1$, and the lowest allowed point is $q=1$, the symmetric state. If $U>2t$, the bottom lies inside the range:

$$q=\frac{2t}{U},\qquad E_{\rm HF}=-\frac{2t^2}{U}.$$

No distant state wins early. Within this family, the local threshold is also the global one.

Q: And where did the argument for $4t$ go?

A: At $U=4t$ the symmetric state and the separated state both have zero energy, as you said. The best determinant there has $q=1/2$ and energy $-t/2$, below both. Comparing the two end points misses the bottom of the parabola between them. Full separation, $q\to0$, is reached only in the limit $U/t\to\infty$.

Q: What does the new state look like on the sites?

A: Since $p=1$, take $a=\pi/4+\theta/2$ and $b=\pi/4-\theta/2$. Each site holds one electron on average. The up density on site 1 minus the down density there is

$$\cos^2a-\cos^2b=\tfrac12(\cos2a-\cos2b)=\tfrac12(-\sin\theta-\sin\theta)=-\sin\theta .$$

On site 2 the difference is $+\sin\theta$. The moments are equal and opposite, with size

$$m=|\sin\theta|=\sqrt{1-q^2}=\sqrt{1-\frac{4t^2}{U^2}}\qquad(U>2t).$$

I count $m$ in electrons, so that $m=1$ is one complete unpaired spin on a site. Both signs of $\theta$ give the same energy. The Hamiltonian treats the two sites alike and the two spins alike, and this determinant does not. That is what broken symmetry means here.

Q: Does the moment jump to a finite value at the threshold?

A: No. Set $U=2t(1+\epsilon)$ with small positive $\epsilon$. Then $4t^2/U^2=(1+\epsilon)^{-2}\simeq1-2\epsilon$, and $m\simeq\sqrt{2\epsilon}$. The moment starts from zero, though steeply. At $U=2.1t$, where $\epsilon=0.05$, the leading form gives $0.32$ and the full formula $0.305$. A five per cent excess over the threshold thus already produces a moment of about $0.3$.

The energy gain starts much more slowly:

$$E_{\rm sym}-E_{\rm HF}=\frac U2\left(1-\frac{2t}{U}\right)^2,$$

which is the parabola evaluated at $q=1$ minus its bottom value. At $U=2.1t$ this is $0.0024t$. A calculation converged loosely in energy could therefore miss a sizeable moment near the threshold.

Q: You have used real orbitals and spins that are strictly up or down. A determinant may have complex orbitals, tilted spins, or both spins parallel. Perhaps one of those beats your state, or breaks the symmetry below $2t$.

A: We can exclude that for every two-electron determinant. Place its two orthonormal spin orbitals in the columns of a $4\times2$ matrix. The two rows belonging to site 1, for up and down, form a $2\times2$ block $X$. Those of site 2 form $Y$. Orthonormality of the columns reads

$$X^\dagger X+Y^\dagger Y=1 .$$

The one-electron density matrix then has the site blocks

$$A=XX^\dagger,\qquad D=YY^\dagger,\qquad B=XY^\dagger .$$

Here $A$ describes site 1, $D$ site 2, and $B$ the coherence between them. For a determinant, the double occupation of site 1 is the direct term minus the exchange term:

$$\langle n_{1\uparrow}n_{1\downarrow}\rangle=A_{\uparrow\uparrow}A_{\downarrow\downarrow}-|A_{\uparrow\downarrow}|^2=\det A .$$

The same holds for site 2 with $D$. The hopping conserves spin, so it involves the diagonal elements of $B$ and their complex conjugates. Hence

$$E=-2t\,{\rm Re\,Tr}\,B+U(\det A+\det D).$$

Q: Three matrices are worse than two angles.

A: They are tied together by the orthonormality condition. Let $\alpha_1,\alpha_2$ be the eigenvalues of $A$. The square matrices $XX^\dagger$ and $X^\dagger X$ have the same eigenvalues. So $Y^\dagger Y=1-X^\dagger X$ has eigenvalues $1-\alpha_1$ and $1-\alpha_2$, and $D=YY^\dagger$ shares them. None of these can be negative, so $0\le\alpha_k\le1$. Moreover

$$BB^\dagger=XY^\dagger YX^\dagger=X(1-X^\dagger X)X^\dagger=A-A^2 ,$$

so the singular values of $B$ are $s_k=\sqrt{\alpha_k(1-\alpha_k)}$. Write $B=\sum_k s_k u_kw_k^\dagger$ with unit vectors $u_k,w_k$. Its trace is $\sum_ks_kw_k^\dagger u_k$, and $|w_k^\dagger u_k|\le1$, so ${\rm Re\,Tr}\,B\le s_1+s_2$. The energy obeys

$$E\ge-2t\sum_k\sqrt{\alpha_k(1-\alpha_k)}+U\left[\alpha_1\alpha_2+(1-\alpha_1)(1-\alpha_2)\right].$$

Now name $\alpha_1=\cos^2a$ and $\alpha_2=\cos^2b$, with both angles between $0$ and $\pi/2$. Then $\sqrt{\alpha_1(1-\alpha_1)}=\cos a\sin a=\tfrac12\sin2a$, and the right-hand side becomes

$$-t(\sin2a+\sin2b)+U\left[\cos^2a\cos^2b+\sin^2a\sin^2b\right]=E(a,b).$$

Every determinant therefore lies at or above some member of the family with real orbitals and opposite spins, whose minimum we know. Tilted states can tie, since turning all spins together costs nothing, but they cannot win.

Q: I would still like to see this tried without the algebra.

A: A numerical search over complex determinants with freely mixed spins, started from random orbitals, gives a lowest energy of $-1.0500t$ at $U=1.9t$. That is the symmetric value $-2t+0.95t$. At $U=2.1t$ it gives $-0.9524t$, which is $-2t/2.1$ and lies below the symmetric value $-0.9500t$. The numerically evaluated spin stiffness vanishes at $U/t=2.00000$.

## What the broken state means

Q: Before I attack the interpretation, remind me what is established.

A: The dimer has hopping $t$, on-site repulsion $U$ and two electrons. The up and down orbitals have angles $a$ and $b$ and overlap $q=\cos(a-b)$. For $a+b=\pi/2$ each site holds one electron, and the energy is $-2tq+Uq^2/2$. Up to $U=2t$ the lowest determinant is symmetric, with $q=1$ and energy $-2t+U/2$. Above it,

$$q=\frac{2t}{U},\qquad m=\sqrt{1-q^2},\qquad E_{\rm HF}=-\frac{2t^2}{U},$$

where $m$ is the size of the opposite site moments. The excess charge on site 1 is called $\delta$, and it vanishes in both states.

Q: Suppose I do not minimise over angles but iterate a mean field until it stops changing. Does that lead to the same state?

A: It can, but the starting point matters. Suppose site 1 has up density $(1+m)/2$ and down density $(1-m)/2$, with the reverse on site 2. An up electron is repelled by the down density, so its mean-field matrix is

$$h_\uparrow=\begin{pmatrix}U(1-m)/2&-t\\-t&U(1+m)/2\end{pmatrix}=\frac U2+\begin{pmatrix}-\Delta&-t\\-t&\Delta\end{pmatrix},\qquad \Delta=\frac{Um}{2}.$$

Call the last matrix $g$. Its square is $(\Delta^2+t^2)$ times the unit matrix, so its eigenvalues are $\pm R$ with $R=\sqrt{t^2+\Delta^2}$. The projector on the lower level is $\tfrac12(1-g/R)$, since it gives 1 when $g=-R$ and 0 when $g=R$. Its diagonal elements are the new up densities, $\tfrac12(1+\Delta/R)$ on site 1 and $\tfrac12(1-\Delta/R)$ on site 2. Their difference is the new moment. Self-consistency requires

$$m=\frac{Um/2}{\sqrt{t^2+U^2m^2/4}} .$$

One solution is $m=0$, for every $U$. Any other has $R=U/2$, that is $t^2+U^2m^2/4=U^2/4$, or $m^2=1-4t^2/U^2$. This is the moment found before, and it is real and nonzero for $U>2t$.

The lowest determinant of the dimer develops opposite site moments once $U$ exceeds $2t$, and the mean-field equations reproduce that moment while also allowing $m=0$ at every $U$. It remains to see how the iteration chooses between these solutions, how the broken state compares with the exact ground state, and what it can tell us about a pair of oxide defects.
